# How chromium lowers the aluminium needed for external alumina

**Why can a nickel alloy with chromium form an external alumina layer at an aluminium content that, without chromium, would give internal alumina particles? And how much of the gain comes from reduced oxygen ingress?**

## The mechanism

When a nickel-aluminium alloy is first heated in air, NiO covers it quickly. Beneath the NiO, oxygen dissolves in the metal and diffuses inward, while aluminium diffuses outward. They meet at a front and precipitate alumina. The front moves inward as the arriving oxygen uses up the aluminium there, and it moves more slowly when oxygen is scarce or aluminium plentiful. A fast front leaves sparse particles behind it. A slow front gives aluminium time to gather, and the particles become dense enough to join into a layer. External alumina therefore depends on a race, and weakening the oxygen side can lower the aluminium content needed.

Chromium weakens it in two stages. Its oxide is more stable than NiO and less stable than alumina. At first chromium oxidises inside the alloy beside aluminium and takes a share of the incoming oxygen. This is gettering in the literal sense. Later, when the oxides close into a chromia-bearing layer, the metal surface is in contact with chromia instead of NiO. The dissolved oxygen there falls to the much lower value at which chromium and chromia coexist, which is still high enough to oxidise aluminium.

The same change of scale has a second effect. Chromia grows more slowly than NiO, so the metal surface recedes more slowly. A receding surface chases the front and shortens the path of the oxygen. The calculation must keep both effects, since otherwise the whole gain would be credited to oxygen.

## Aluminium supply to the front

Take one dimension, constant diffusivities and parabolic growth. Let $x$ be measured into the alloy from its original surface, in the frame of the undisturbed alloy. All $N$ are atomic fractions. A scale of thickness $X=\sqrt{2kt}$ contains $X/V_{\rm scale}$ moles of metal per unit area, where $V_{\rm scale}$ is the oxide volume per mole of metal. If the lost sites are removed at the surface, and $V_m$ is the molar volume of the alloy, the surface lies at

$$s=\frac{V_m}{V_{\rm scale}}\sqrt{2kt}=2\beta\sqrt{D_{\rm Al}t},\qquad
\beta=\frac{V_m}{V_{\rm scale}}\sqrt{\frac{k}{2D_{\rm Al}}} .$$

Write the front position as $\xi=2u\sqrt{D_{\rm Al}t}$, with $u>\beta$. Alumina is so stable that dissolved aluminium is taken as zero at the front. Beyond it, $\partial N/\partial t=D_{\rm Al}\,\partial^2N/\partial x^2$. With $y=x/(2\sqrt{D_{\rm Al}t})$ this becomes $N''+2yN'=0$, so $N'\propto e^{-y^2}$. The solution that vanishes at $y=u$ and tends to the bulk value $N_{\rm Al}$ is

$$N=N_{\rm Al}\left[1-\frac{\operatorname{erfc}y}{\operatorname{erfc}u}\right].$$

Since $d\operatorname{erfc}y/dy=-2e^{-y^2}/\sqrt\pi$, the supply to the front is

$$D_{\rm Al}\left.\frac{\partial N}{\partial x}\right|_{\xi}
=N_{\rm Al}\sqrt{\frac{D_{\rm Al}}{\pi t}}\,\frac{e^{-u^2}}{\operatorname{erfc}u}.$$

Let $f$ be the number of oxidised aluminium atoms left per alloy site. An advance $d\xi$ needs $f\,d\xi$, and $d\xi/dt=u\sqrt{D_{\rm Al}/t}$. Equating supply and need gives

$$f=\frac{N_{\rm Al}}{F(u)},\qquad F(u)=\sqrt\pi\,u\,e^{u^2}\operatorname{erfc}u. \tag{1}$$

To see how $F$ behaves, use $e^{u^2}\operatorname{erfc}u=(2/\sqrt\pi)\int_0^\infty e^{-v^2-2uv}dv$ and put $w=2uv$:

$$F(u)=\int_0^\infty e^{-w-w^2/(4u^2)}\,dw .$$

The integrand grows with $u$, so $F$ rises steadily from 0 to 1. For small $u$ the Gaussian factor cuts the integral off first, and $F\simeq\sqrt\pi\,u$. A slow front thus collects many times the original aluminium content, while a very fast one oxidises what it finds.

## Oxygen supply to the front

Let $N_s$ be the dissolved oxygen fraction at the metal surface, and let each metal atom bind $\nu=3/2$ oxygen atoms. The dissolved oxygen is scarce compared with the bound oxygen, $N_s\ll\nu f$. The front then moves slowly on the time scale of oxygen diffusion, and the oxygen profile between $s$ and $\xi$ is nearly a straight line falling to zero. Its flux supplies the reaction:

$$\frac{D_{\rm O}N_s}{\xi-s}=\nu f\frac{d\xi}{dt}.$$

With $\xi-s=2(u-\beta)\sqrt{D_{\rm Al}t}$ and $d\xi/dt=u\sqrt{D_{\rm Al}/t}$, the time cancels:

$$u(u-\beta)=\frac{D_{\rm O}N_s}{2\nu D_{\rm Al}f}. \tag{2}$$

Eliminating $f$ between (1) and (2) gives

$$N_{\rm Al}=\frac{D_{\rm O}N_s}{2\nu D_{\rm Al}}\;\frac{F(u)}{u}\;\frac1{u-\beta}.$$

Here $F(u)/u=\sqrt\pi e^{u^2}\operatorname{erfc}u$ falls with $u$, as its integral form shows, and so does $1/(u-\beta)$. More aluminium therefore means a smaller $u$, and by (2) a larger $f$. For a given scale there is one threshold.

## The threshold and its limits

Wagner's criterion says that the particles block the oxygen when their volume fraction reaches a critical value $g^*$. One alloy site carries $f$ oxidised atoms, so, relative to the original alloy volume, $g=fV_{\rm ox}/V_m$. The critical deposit is $f^*=g^*V_m/V_{\rm ox}$. Put $f=f^*$ in (2) and define

$$q=\frac{D_{\rm O}N_s}{2\nu D_{\rm Al}f^*}.$$

Then $u^2-\beta u-q=0$. The root with $u>\beta$, inserted in (1), gives

$$N^*=f^*F(u^*),\qquad u^*=\tfrac12\left[\beta+\sqrt{\beta^2+4q}\right]. \tag{3}$$

Both $q$ and $\beta$ raise $u^*$. Less oxygen at the surface, with all else fixed, therefore lowers the threshold in this model.

**No recession.** For $\beta=0$, $u^*=\sqrt q$. If also $q\ll1$, then $F\simeq\sqrt{\pi q}$ and

$$N^*\simeq f^*\sqrt{\pi q}=\left[\frac{\pi f^*D_{\rm O}N_s}{2\nu D_{\rm Al}}\right]^{1/2},$$

which is Wagner's square-root law. A reduction of $N_s$ by a factor $r$ then reduces the threshold by $\sqrt r$.

**Very little oxygen.** For $q\ll\beta^2$, expand the root: $\sqrt{\beta^2+4q}\simeq\beta+2q/\beta$, so $u^*\simeq\beta+q/\beta$. As $q\to0$,

$$N^*\to f^*F(\beta).$$

This floor does not contain the oxygen content. The front has fallen back to the metal surface, where aluminium is oxidised on arrival. Because that surface keeps moving, the arriving aluminium is spread over the distance it has swept, and removing still more dissolved oxygen does not help. This assumes that alumina overrun by the surface stays behind in the scale and no longer blocks. If the particles collected at the metal surface instead, they could close a layer at an aluminium content below this floor.

## Chromium before a layer has closed

While NiO sets $N_s$, chromium also precipitates in the oxidation zone. At the chromium front the oxygen content is the Cr/chromia value for the depleted chromium left there. This is higher than the value for the bulk alloy, but for 5 at% Cr and the data below it is still only about 0.4 % of $N_s$. It can drive the alumina front hardly any further, so the two fronts are treated as one. The oxygen must now serve both metals, and $f$ in (2) becomes $f_{\rm Al}+f_{\rm Cr}$. The argument for (1) applies to chromium with its own diffusion length:

$$f_{\rm Cr}=\frac{N_{\rm Cr}}{F\!\left(u\sqrt{D_{\rm Al}/D_{\rm Cr}}\right)}.$$

The larger demand lowers $u$, and by (1) the alumina deposit rises although the aluminium content is unchanged. If the two oxides block together, a layer closes when their combined volume fraction reaches $g^*$.

## Chromium after a layer has closed

Per mole of O$_2$, the reactions $2\,{\rm Ni}+{\rm O_2}\to2\,{\rm NiO}$ and $\frac43{\rm Cr}+{\rm O_2}\to\frac23{\rm Cr_2O_3}$ fix the equilibrium pressures. With nickel activity near one and chromium activity taken as its atomic fraction $N_i$ at the interface,

$$p_{\rm Ni}=e^{\Delta G_{\rm NiO}/RT},\qquad p_{\rm Cr}=e^{\Delta G_{\rm Cr_2O_3}/RT}\,N_i^{-4/3}$$

in atmospheres. Oxygen dissolves as atoms, so its content varies as the square root of pressure, and $N_s$ is multiplied by $r=\sqrt{p_{\rm Cr}/p_{\rm Ni}}$.

The growing chromia drains chromium from the interface. Each lost alloy site must send one chromium atom into the scale. The moving surface sweeps up $N_i\,ds/dt$, and diffusion brings the rest, so $D_{\rm Cr}\,\partial N/\partial x=(1-N_i)\,ds/dt$. Let $b=\beta_{\rm Cr}\sqrt{D_{\rm Al}/D_{\rm Cr}}$ be the recession in the diffusion unit of chromium. The gradient is that found for aluminium, with $N_{\rm Al}$ replaced by $N_{\rm Cr}-N_i$ and $u$ by $b$. Hence

$$N_{\rm Cr}-N_i=(1-N_i)F(b),\qquad N_i=\frac{N_{\rm Cr}-F(b)}{1-F(b)}.$$

A positive $N_i$ is needed for chromia to keep growing at the assumed rate.

The same balance gives a second condition on aluminium. Once alumina is the external scale, each lost site supplies one aluminium atom. The least bulk content that can feed it has $N_i=0$, that is

$$N_{\rm feed}=F(\beta_{\rm alumina}). \tag{4}$$

The alloy must satisfy both (3), to form the layer, and (4), to keep it growing.

## A nickel alloy at 1473 K

Consider Ni-20Cr-4Al in atomic per cent. The following data are rough typical values: $D_{\rm O}=8\times10^{-8}$, $D_{\rm Al}=6\times10^{-10}$ and $D_{\rm Cr}=2.5\times10^{-10}$ cm$^2$/s, with $N_s=5\times10^{-4}$ under NiO. This solubility is uncertain by about a factor of two and may be nearer $9\times10^{-4}$ at this temperature. With $9.3\times10^{-4}$ the four thresholds in the table below would read 9.7, 5.1, 8.7 and 0.46 at%. The growth constants are $2\times10^{-10}$ for NiO, $1.5\times10^{-12}$ for chromia and $1\times10^{-13}$ cm$^2$/s for alumina. The volumes per mole of metal are 6.6 for the alloy and 11.2, 14.5 and 12.8 cm$^3$ for the three oxides in that order. With $g^*=0.30$, $f^*=0.30\times6.6/12.8=0.155$.

**Under NiO, without chromium.** The recession parameter is $\beta=0.241$, and

$$q=\frac{(8\times10^{-8})(5\times10^{-4})}{3(6\times10^{-10})(0.1547)}=0.144,$$

$$u^*=\tfrac12\left[0.241+\sqrt{0.0579+0.575}\right]=0.518 .$$

Then $F=0.557$ and $N^*=0.1547\times0.557=0.086$, or 8.6 at%. An alloy with 4 at% Al lies well below this. Its alumina fraction is 0.116 instead of the required 0.30, and after one hour the front is about 22 µm below the original surface, of which 7 µm has been lost to the scale.

**With chromium as an internal sink.** Adding 5 at% Cr lowers the threshold from 8.6 to 8.0 at% if alumina alone is counted as blocking. At this chromium content the direct sharing of oxygen is thus a modest help. If both oxides count, 5.2 at% Cr closes a layer in an alloy with 4 at% Al. The example alloy has far more: since $F<1$, its chromia fraction would exceed $0.20\times14.5/6.6=0.44$, already above 0.30. The layer that closes is therefore rich in chromia.

A finite-difference solution of the diffusion equations, with instant reaction and a moving surface, tests these deposits. It used 4 at% Al, the recession of NiO, the same $D_{\rm O}N_s$, and $D_{\rm O}/D_{\rm Al}=10$ to shorten the calculation. It gave $f_{\rm Al}=0.0601$ without chromium and 0.0710 with 5 at% Cr, against 0.0600 and 0.0708 from the similarity solution. With the oxygen content cut a thousandfold it gave 0.1204, close to the recession-limited value $N_{\rm Al}/F(\beta)=0.1207$. In this last case the oxidation zone is much thinner than one grid cell, so it tests only the aluminium supply to the moving surface. The first two cases support the coupled transport calculation; the blocking value $g^*$ remains an assumption.

**Under chromia.** Here $b=0.025$ and $F(b)=0.043$, which leaves $N_i=0.164$. The free energies of $-220$ and $-490$ kJ per mole of O$_2$ give pressures of $1.6\times10^{-8}$ atm for Ni/NiO and $4.7\times10^{-17}$ atm for Cr/chromia, so $r=5.4\times10^{-5}$. Now $\beta=0.0161$, $q=7.8\times10^{-6}$, $u^*=0.0166$ and $F=0.0288$. The threshold is $0.1547\times0.0288=0.0045$, or 0.45 at%. At this threshold the sharp-front model places the front only about 14 nm below the metal surface after one hour, a scale on which dissolved aluminium can no longer be taken as zero (see the last section). A zone so thin may hold no proper population of particles, so the blocking criterion is an extrapolation here. Since $\beta/u^*=0.97$, the surface has also overrun about 97 % of the alumina formed, and the estimate rests on this alumina staying behind in the scale.

## How much is due to oxygen?

The two causes can be separated by changing one at a time in (3), with the diffusivities and $g^*$ held fixed:

| Condition at the metal surface | Al threshold (at%) |
|---|---:|
| oxygen and recession of NiO | 8.6 |
| oxygen of chromia, recession of NiO | 5.1 |
| oxygen of NiO, recession of chromia | 7.2 |
| oxygen and recession of chromia | 0.45 |

The middle rows are thought experiments. For $g^*=0.30$, neither change alone would bring the threshold below the 4 at% of the example; for $g^*$ below about 0.23, low oxygen alone would. With the recession of NiO, removing oxygen cannot bring the threshold below the floor $f^*F(0.241)$, which is 5.1 at%. With the oxygen of NiO, a slowly moving surface still allows deep penetration. Together they lower the threshold nearly twentyfold. Reduced ingress is essential to the large gain, but it has so strong an effect only because chromia also slows the recession.

Under chromia the floor is 0.43 at%, so oxygen adds little to it: $q/\beta^2=0.03$. Without any recession the threshold would have been about 0.08 at%, and a model with a fixed surface would overstate the benefit. The square-root law has a further fault under NiO. Even for a fixed surface it gives 10.4 at% where (3) gives 7.1 at%, because $q=0.144$ is not small.

With these data, formation is then no longer the stricter condition. Equation (4), with $\beta_{\rm alumina}=0.0047$, gives $N_{\rm feed}\simeq\sqrt\pi\times0.0047=0.0083$. The model therefore requires 0.83 at% Al with chromium against 8.6 at% without it, a factor of about ten. This depends on slow chromia growth. Formation becomes the stricter condition again if the $k$ of chromia is more than 3.7 times the value used, and a tenfold $k$ gives 1.3 at% and a factor of 6.5. At this temperature chromia also evaporates in air, which adds to the recession and is not included.

## Where the estimate can fail

Some approximations matter little here. Replacing the straight oxygen profile by the full error-function profile changes each threshold in the table by at most 0.024 %. Alumina is still stable under chromia: for $\Delta G=-800$ kJ per mole of O$_2$ and a rough aluminium activity coefficient of $10^{-4}$, the oxygen in equilibrium with alumina and the bulk 4 at% Al is 0.4 % of that at the interface. The sharp front, however, does not survive there. The equilibrium oxygen content varies as $N^{-2/3}$, so alumina coexists with the interfacial oxygen at an aluminium fraction of $9\times10^{-6}$. This is more than the change of $2.4\times10^{-6}$ that the aluminium gradient gives across the 14 nm zone. If oxygen and aluminium are instead held in local equilibrium with alumina, the oxygen at 14 nm is still 87 % of the interfacial value. Only 13 % of the alumina then forms as internal particles, and the rest forms at the metal surface itself. Counting both parts gives a threshold of 0.44 at%, almost unchanged, because oxygen adds only about 3 % to the floor. Counting the internal particles alone gives 3.0 at%, and more for a smaller activity coefficient. Under chromia the threshold thus depends on how alumina formed at the interface behaves. Under NiO the same treatment returns 8.6 at% with all the alumina internal. A tenfold error in the interfacial oxygen under chromia raises that threshold only to 0.54 at%.

The blocking fraction matters more for the formation of the layer, though it does not enter (4). For $g^*$ between 0.2 and 0.4, the threshold runs from 6.2 to 10.9 at% under NiO and from 0.30 to 0.59 at% under chromia. The final requirement depends strongly on the growth rate of the first alumina. If its $k$ is ten times larger, or $D_{\rm Al}$ ten times smaller, (4) asks for 2.6 at%. Since $N_{\rm feed}$ varies nearly as $\sqrt k$, a hundredfold increase would ask for about 8 at%, and most of the advantage would be gone.

Real alloys call for caution. The example contains about 2 % aluminium by mass, and nickel-chromium alloys of roughly that content can keep a chromia scale with alumina particles beneath it. Alloys meant to form alumina can contain much more, roughly 10 at%. The value of 0.83 at% is therefore no rule of design. It combines two necessary conditions in an idealised model. Fast-growing transient alumina is one possible reason for the difference. To raise (4) to 10 at% by itself, however, its $k$ would have to be about 160 times the value used here, or about eleven times that of chromia, so it is unlikely to be the whole explanation. Other possible reasons are preferential oxidation along grain boundaries, particles that do not join sideways, and cracks that let gas reach the metal. The model also starts each scale at time zero, so it leaves out the aluminium-depleted zone and the particles inherited from the NiO stage. Changes that chromium makes to diffusivities and activity coefficients are omitted too.

The direction of the effect is firmer than its size. Chromium can help if there is enough of it to close and feed a chromia-bearing layer early, if that layer stays sound, and if the aluminium supply can then sustain alumina. The numerical output below gives the values behind the example.

## Values computed for the example and the checks

```
INPUTS (rough typical values)
temperature: 1473 K
D_O, D_Al, D_Cr: 8.0e-08, 6.0e-10, 2.5e-10 cm^2/s
oxygen fraction under NiO: 0.0005
k of NiO, chromia, alumina: 2.0e-10, 1.5e-12, 1.0e-13 cm^2/s
V alloy, NiO, CrO1.5, AlO1.5: 6.6, 11.2, 14.5, 12.8 cm^3/mol
Delta G NiO, Cr2O3, Al2O3: -220, -490, -800 kJ/mol O2
alloy Cr, Al: 20, 4 at%; g* = 0.30
activity coefficient of Al: 0.0001
INTERMEDIATE VALUES
f*: 0.1547
beta NiO, chromia, alumina: 0.2406, 0.01609, 0.00471
Cr at interface under chromia: 16.41 at%
p(O2) at Ni/NiO, Cr/Cr2O3: 1.58e-08, 4.69e-17 atm
oxygen reduction factor r: 5.446e-05
NiO: q = 1.437e-01, u* = 0.51794, F = 0.55688
chromia: q = 7.824e-06, u* = 0.01657, F = 0.02882
SIMULATION: oxidised Al per site, simulated / predicted
Al alone: 0.0601 / 0.0600
Al with 5 % Cr: 0.0710 / 0.0708
Al alone, oxygen/1000: 0.1204 / 0.1204
recession-limited value N_Al/F(beta): 0.1207
INTERNAL OXIDATION WITHOUT Cr, 4 at% Al, UNDER NiO
alumina volume fraction: 0.116
after 1 h: front depth 21.8 um, recession 7.1 um
ALUMINIUM THRESHOLDS
NiO: 8.614 at%
low oxygen only: 5.128 at%
slow recession only: 7.202 at%
chromia: 0.446 at%
NiO with 5 at% Cr as internal sink: 7.953 at%
no recession, oxygen of NiO: 7.100 at%
same by square-root law: 10.392 at%
no recession, oxygen of chromia: 0.0765 at%
recession floor under chromia: 0.433 at%
Cr that closes a layer with 4 at% Al: 5.19 at%
Al needed to feed alumina: 0.830 at%
resulting Al requirement with Cr: 0.830 at%
requirement without Cr / with Cr: 10.4
NEGLECTED EFFECTS
largest error of linear oxygen profile: 0.024 %
residual / interfacial oxygen at alumina front: 3.79e-03
chromia threshold, tenfold oxygen: 0.536 at%
g* = 0.2: thresholds NiO 6.23, chromia 0.301 at%
g* = 0.4: thresholds NiO 10.85, chromia 0.590 at%
Al to feed alumina growing with 10 k: 2.59 at%
```
